\section*{Rotational Levels of Hydrogen Clamped in a Tetrahedral Silicon Cage}

\section{Problem}

A hydrogen molecule sits at the tetrahedral interstitial site of silicon. Treat it as a rigid rotor of bond length $d=0.074$ nm whose centre is clamped at the site, and treat the silicon atoms as frozen. With $\mathbf n$ the unit vector along the bond, the Hamiltonian is
\begin{equation}
H=\frac{B}{\hbar^2}\,\mathbf J^2+V(\mathbf n),\qquad B=\frac{\hbar^2}{2\mu d^2}=\frac{\hbar^2}{m_pd^2},
\label{H}
\end{equation}
since the reduced mass is $\mu=m_p/2$. The free levels are $BJ(J+1)$ with $B=7.58$ meV. The two nuclei are identical, so $V(-\mathbf n)=V(\mathbf n)$, and odd and even $J$ do not mix. Nuclear-spin couplings are left out; the dipole energy of the two protons is of order $3\times10^{-7}$ meV. The degeneracies below are orbital, and the nuclear spin $1$ that accompanies odd $J$ multiplies each by three.

Each silicon atom, at $\mathbf R_i$ from the centre, repels both hydrogen atoms:
\begin{equation}
V(\mathbf n)=\sum_i\left[u(|\mathbf R_i-s\mathbf n|)+u(|\mathbf R_i+s\mathbf n|)\right],\qquad s=\frac d2 .
\label{V}
\end{equation}
The model pair energy is $u(r)=U_0e^{-(r-R)/\lambda}$ with $U_0=0.2$ eV and $\lambda=0.04$ nm. For a lattice constant $a=0.543$ nm there are four neighbours at $R=\sqrt3a/4=0.2351$ nm, along $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$, $(-1,-1,1)$, and six at $b=a/2=0.2715$ nm, along the cube axes.

(a) Show that the $J=1$ level stays threefold in the undistorted cage, however strong $V$ is.

(b) The crystal is pulled along $[001]$ with 1 GPa. Take Young's modulus 130 GPa and Poisson's ratio 0.28, and let every atom follow the uniform strain. Into what levels does $J=1$ split, which is lower, and by how much?

\section{A tempting solution}

The energy of one silicon atom with the molecule depends on $R_i$ and on the angle between $\mathbf n$ and $\mathbf k_i=\mathbf R_i/R_i$. It is even in $\mathbf n$, so
\begin{equation}
V=\sum_i\sum_{l=0,2,4,\dots}v_l(R_i)\,P_l(\mathbf n\cdot\mathbf k_i).
\label{leg}
\end{equation}
The $J=1$ states are $|a\rangle=\sqrt{3/4\pi}\,n_a$ with $a=x,y,z$. The product $n_an_b$ contains only $l=0$ and $l=2$, so terms with $l\ge4$ have no matrix elements among them. For $l=2$ we need the averages over the sphere
\begin{equation}
\overline{n_an_b}=\tfrac13\delta_{ab},\qquad
\overline{n_an_bn_cn_e}=\tfrac1{15}(\delta_{ab}\delta_{ce}+\delta_{ac}\delta_{be}+\delta_{ae}\delta_{bc}).
\end{equation}
With $P_2(\mathbf n\cdot\mathbf k)=\frac32(\mathbf n\cdot\mathbf k)^2-\frac12$ and $|\mathbf k|=1$,
\begin{align}
\langle a|P_2|b\rangle
&=3\left[\frac32\,\frac{\delta_{ab}+2k_ak_b}{15}-\frac12\,\frac{\delta_{ab}}3\right]
=\frac{3k_ak_b-\delta_{ab}}5 .
\label{P2}
\end{align}
For a cubic shell of $N$ atoms $\sum_ik_{ia}k_{ib}=N\delta_{ab}/3$, and the sum of (\ref{P2}) vanishes. The level is therefore threefold, which seems to settle (a).

For (b), let $\theta_i$ be the angle of $\mathbf k_i$ from the strain axis. The diagonal element of (\ref{P2}) along the axis is $(3\cos^2\theta_i-1)/5=\frac25P_2(\cos\theta_i)$. The matrix is traceless, so the two transverse elements share $-\frac25P_2$; after summation over the atoms they are equal by symmetry. Hence
\begin{equation}
\Delta\equiv E_{\rm singlet}-E_{\rm doublet}=\frac35V_2,\qquad
V_2=\sum_iv_2(R_i)P_2(\cos\theta_i).
\label{split}
\end{equation}

The repulsion decays within 0.04 nm, so keep the four nearest atoms. With strains $e_\parallel$ along and $e_\perp$ across the axis,
\begin{align}
\cos^2\theta&=\frac{(1+e_\parallel)^2}{(1+e_\parallel)^2+2(1+e_\perp)^2}
\simeq\frac{1+2e_\parallel}{3+2e_\parallel+4e_\perp}
\simeq\frac13\left[1+\frac43\eta\right],
\label{cos}
\end{align}
where $\eta=e_\parallel-e_\perp$. Thus $P_2=\frac12(3\cos^2\theta-1)=\frac23\eta$. The change of radius multiplies a $P_2$ that is already of first order, so it drops out, and
\begin{equation}
V_2=\frac83v_2(R)\,\eta .
\label{near}
\end{equation}

The projection of the pair energy on $P_2$ gives $v_2(R)=0.1379$ eV. The strains are $e_\parallel=1/130=0.769\%$ and $e_\perp=-0.28\,e_\parallel=-0.215\%$, so $\eta=0.985\%$. Then $\Delta=0.6\times0.3677\ \mathrm{eV}\times0.00985=+2.2$ meV. The doublet is lower. The picture agrees: tension turns the four silicon directions towards $z$, and a molecule lying along $z$ points more nearly at them.

\section{Where it fails}

Equations (\ref{leg})--(\ref{near}) are correct for what they describe. Two inferences are not.

In (a), a vanishing first-order splitting says nothing about higher orders. The cubic potential has $l=4$ terms, which mix $J=1$ with $J=3$ and $5$, and such mixing can split a level. An argument valid at any strength is needed.

In (b), the error is the decision to drop the six next neighbours. Their own $v_2(b)=0.0547$ eV is indeed smaller than $v_2(R)$. But the splitting is a response to strain, and it depends on how fast $v_2$ changes with distance as well as on its size. For the nearest four the radial change drops out; for the next six it is the whole effect, and it is enhanced by the factor $b/\lambda\approx7$ relative to $v_2(b)$ itself.

\section{Correct solution of (a)}

Let $C_x$ be the rotation by $\pi$ about $x$, which takes $(x,y,z)$ to $(x,-y,-z)$, and define $C_y$, $C_z$ likewise. Each maps the undistorted cage onto itself, so each commutes with $H$. They also commute with one another, and $C_z=C_xC_y$. Functions of $\mathbf n$ can therefore be sorted by their signs under $(C_x,C_y)$: $(+,-)$ is $x$-type, $(-,+)$ is $y$-type, $(-,-)$ is $z$-type and $(+,+)$ is invariant. The names fit because $n_x$, $n_y$, $n_z$ have these signs. If $f$ and $g$ differ in sign under one rotation $C$, then
\begin{equation}
\langle f|H|g\rangle=\langle Cf|H|Cg\rangle=-\langle f|H|g\rangle=0,
\end{equation}
so $H$ does not mix the types.

The cage is also unchanged by the cyclic permutation of axes, a threefold rotation about $[111]$. Define $(Tf)(x,y,z)=f(y,z,x)$, and let $f$ be $x$-type. Under $C_y$ the arguments of $f$ become $(y,-z,-x)$, which is $C_x$ acting on them, so the sign is $+$. Under $C_x$ they become $(-y,-z,x)$, which is $C_z$ acting on them, so the sign is $-$. Hence $Tf$ is $y$-type, and in the same way $T^2f$ is $z$-type. Since $T$ commutes with $H$, an $x$-type eigenfunction of energy $E$ has a $y$-type and a $z$-type partner at the same $E$. The three are orthogonal because their types differ.

Now restrict each type to odd functions. At $V=0$ the lowest odd level of each of the three types is its one $J=1$ state. As $V$ is turned on, the lowest odd levels of the three types move together, because their spectra coincide. The level can shift and acquire $J=3,5,\dots$ components, but these three states do not separate. No expansion in $V$ was used. An accidental meeting with another level could only add to the degeneracy.

Diagonalizing $H$ with odd $J$ up to 9 and $V$ from (\ref{V}) for the ten atoms leaves the three energies equal within $10^{-7}$ meV. The potential is not spherical: it splits $J=3$ into levels of 3, 3 and 1 states spread over 1.2 meV. With $V$ multiplied by 20, the $J=1$ weight falls to 0.968 and the level is still threefold.

\section{Correct solution of (b)}

\subsection{Which degeneracy survives}

Strain along $[001]$ removes $T$ but keeps $C_x,C_y,C_z$ and the rotation-reflection $(x,y,z)\to(y,-x,-z)$. The latter exchanges $x$-type and $y$-type functions, so their spectra still coincide at any strength of $V$. Nothing links them to the $z$-type. The level becomes a doublet and a singlet, and (\ref{split}) gives their separation to first order in $V$.

\subsection{The next neighbours}

Two of the six atoms lie on the axis at $b(1+e_\parallel)$, with $P_2(1)=1$. Four lie across it at $b(1+e_\perp)$, with $P_2(0)=-\frac12$. Their contribution is
\begin{equation}
2v_2\big(b(1+e_\parallel)\big)-2v_2\big(b(1+e_\perp)\big)\simeq2b\,v_2'(b)\,\eta .
\end{equation}
Together with (\ref{near}),
\begin{equation}
V_2=\Gamma_{001}\,\eta,\qquad \Gamma_{001}=\frac83v_2(R)+2b\,v_2'(b).
\label{gamma}
\end{equation}

The signs follow from a short-bond expansion. To order $s^2$, with $c=\mathbf n\cdot\mathbf k$,
\begin{equation}
u(|\mathbf R-s\mathbf n|)+u(|\mathbf R+s\mathbf n|)\simeq2u+s^2\left[u''c^2+\frac{u'}R(1-c^2)\right].
\end{equation}
Inserting $c^2=(1+2P_2)/3$ and collecting the factor of $P_2$,
\begin{equation}
v_2(R)\simeq\frac23s^2\left(u''-\frac{u'}R\right)=\frac23s^2u(R)\left(\frac1{\lambda^2}+\frac1{\lambda R}\right)>0 .
\end{equation}
This gives 0.133 eV, 3\% below the full projection. The expression falls with distance, so $v_2'<0$ and the two terms of (\ref{gamma}) compete. Since $v_2'\approx-v_2/\lambda$, the second is roughly $-2(b/\lambda)v_2(b)=-2\times6.8\times0.0547=-0.74$ eV. The factor $b/\lambda$ more than makes up for the smaller $v_2(b)$.

\subsection{Numbers}

The full derivative gives
\begin{equation}
\Gamma_{001}=0.3677-0.7535=-0.3858\ \mathrm{eV},
\end{equation}
\begin{equation}
\Delta\simeq0.6\times(-0.3858\ \mathrm{eV})\times0.00985=-2.28\ \mathrm{meV}.
\end{equation}
The singlet is lower, opposite to the tempting answer. Under tension the two silicon atoms on the axis recede and the four across it approach, so a molecule along $z$ gains room.

Evaluating $V_2$ at the finite strain changes $\Delta$ to $-2.21$ meV. Diagonalizing the full rotor, which includes mixing with higher $J$, gives $-2.26$ meV, or $-18.2$ cm$^{-1}$. The mixing is weak because the contributions of the ten atoms nearly cancel, leaving an anisotropy of a few meV, while $J=3$ lies $10B=76$ meV above $J=1$. From the mean of the three levels, the singlet moves by $\frac23\Delta=-1.5$ meV and each doublet state by $-\frac13\Delta=+0.75$ meV.

At 10 K, $k_BT=0.86$ meV and the singlet holds
\begin{equation}
\frac{e^{-\Delta/k_BT}}{2+e^{-\Delta/k_BT}}=0.87
\end{equation}
of the $J=1$ population. At 300 K its share is 0.35, close to the value $\frac13$ of an unsplit level.

\section{Other distortions}

\subsection{Strain along [111]}

A threefold rotation about the axis survives. Among the $J=1$ states, the one along the axis has eigenvalue 1 under it, and the transverse pair has $e^{\pm2\pi i/3}$. Because $H$ is real, complex conjugation turns an eigenfunction of one of these types into one of the other at the same energy. The result is again a doublet and a singlet.

One nearest atom is on the axis, with $P_2=1$ and radius $R(1+e_\parallel)$. The other three start at $\cos^2\theta=\frac19$, and to first order have
\begin{equation}
R_i=R\left[1+\frac{e_\parallel+8e_\perp}9\right],\quad
\cos^2\theta=\frac19\left[1+\frac{16}9\eta\right],\quad
P_2=-\frac13+\frac8{27}\eta .
\end{equation}
The zero-order terms cancel, and the rest is
\begin{equation}
Rv_2'\left[e_\parallel-\frac{e_\parallel+8e_\perp}9\right]+3v_2\,\frac8{27}\eta
=\frac89\left[v_2(R)+Rv_2'(R)\right]\eta .
\end{equation}
The six next atoms all start at $\cos^2\theta=\frac13$ and tilt as in (\ref{cos}), which adds $6\times\frac23v_2(b)\eta=4v_2(b)\eta$. The shells have exchanged roles: the radial term now comes from the nearest atoms. The total coefficient is $\Gamma_{111}=-0.392$ eV. With the two strains held at their $[001]$ values, the full rotor gives $\Delta=-2.22$ meV. Symmetry does not require this closeness to the $[001]$ result. The value $-2.22$ meV and its sign belong to the clamped rotor only. Symmetry no longer pins the molecule along the axis, and a shift of its centre along $[111]$, proportional to the strain, splits the level at the same order as $\Gamma_{111}$. In this model, letting the centre move reverses the sign and gives about $+4.9$ meV. The relative shift of the two silicon sublattices is also omitted, and it is not small: with an internal-strain parameter of 0.54 it changes the clamped value to $-3.8$ meV and the value with a moving centre to about $+3.7$ meV.

\subsection{Three unequal strains}

To first order the effects of strains along the cube axes add, so that $E_a-\bar E=\frac35\Gamma_{001}(e_a-\bar e)$, with bars denoting means over the axes. Strains of $0.8$, $-0.1$ and $-0.4\%$ then give gaps of $0.6\times0.3858\ \mathrm{eV}\times(0.009,\,0.003)=2.1$ and $0.7$ meV. The full rotor gives 2.05 and 0.73 meV. The three twofold rotations survive this strain, but they only sort the states into types and do not link one type to another. A doublet protected by symmetry needs a further operation, such as the fourfold rotation-reflection for $[001]$ or the threefold rotation for $[111]$.

\subsection{An axial potential with $V_2=0$}

Let $V=wP_4(\cos\theta)$. The first-order splitting vanishes, but $P_4$ couples $J=1$ to $J=3$ and $5$, at energies $10B$ and $28B$ above. For $m=0$ use $xP_4=(5P_5+4P_3)/9$; for $m=\pm1$ use $(1-x^2)P_l'=\frac{l(l+1)}{2l+1}(P_{l-1}-P_{l+1})$. With normalized states, the squared matrix elements of $P_4$ are $\frac{16}{189}$ and $\frac{25}{297}$ for $m=0$, and $\frac6{189}$ and $\frac{15}{297}$ for $m=\pm1$. Second-order perturbation theory gives
\begin{equation}
\Delta=-\frac{w^2}B\left[\frac{10}{189\times10}+\frac{10}{297\times28}\right]=-\frac{w^2}{154B}.
\end{equation}
For $w=10$ meV this is $-0.086$ meV; diagonalization gives $-0.081$ meV, the difference being of higher order in $w$. Symmetry allows the splitting, while its size and sign depend on the potential.

\section{Model and real silicon}

Interstitial H$_2$ is a known defect of hydrogen-treated silicon, and a stress of order 1 GPa is typical of strained device channels. The elastic constants are rough values for silicon. The pair energy is a round-number model, so the splitting is an estimate of scale and not a prediction for the defect. Holding $U_0$ at the nearest distance and changing $\lambda$ to 0.03 or 0.05 nm moves the first-order $\Delta$ from $-2.2$ to $-3.8$ or $-1.3$ meV. The sign persists at these two values, but (\ref{gamma}) shows that it rests on the balance of two shells. Moving the nearest atoms outward by 2\% gives $-2.5$ meV, and including all silicon within 1 nm gives $-2.3$ meV.

The real molecule is not clamped. In this model its centre vibrates with quantum $\hbar\omega=90$ meV and a zero-point spread of 0.011 nm along each axis. Averaging the first-order splitting over that spread changes it by 2\%. A larger effect is that a displacement along $z$ couples $|x\rangle$ to $|y\rangle$, and cyclically, with strength $g=23$ meV per zero-point amplitude. Each state then acquires the other two orientations, each with relative probability $\kappa^2=(g/\hbar\omega)^2=0.067$. The weight of $|z\rangle$ is $1/(1+2\kappa^2)$ in the singlet and $\kappa^2/(1+2\kappa^2)$ in each doublet state, so
\begin{equation}
\Delta\to\Delta\,\frac{1-\kappa^2}{1+2\kappa^2}\simeq0.82\,\Delta .
\end{equation}
Diagonalizing this coupled model, restricted to $J=1$, gives $-1.84$ meV, a reduction of 17\% from the first-order value. Without strain its ground level remains threefold. The 17\% is not the whole correction, because strain also changes $g$ and $\omega$, and the motion of the centre mixes in $J=3$. For $[001]$ strain in this model, these effects together reduce the splitting further but do not change its sign: diagonalizing rotation and centre motion together in the full potential gives about $-1.4$ meV, some 36\% below the first-order value.

Escape from the cage is negligible on this scale. The rotation-averaged barrier is about 0.7 eV, for which a semiclassical estimate of the tunnelling energy is of order $10^{-15}$ meV. A molecule that turns along the path meets a lower barrier, which raises this estimate by several orders of magnitude but leaves it far below the splitting. The response of the silicon atoms to the molecule's orientation is left out and has not been sized.

\section*{Table of computed values}
\begin{verbatim}
Lattice constant, bond length: 0.543, 0.074 nm
Four Si at, six Si at: 0.2351, 0.2715 nm
Pair energy at nearest Si: 0.20 eV
Decay length of pair energy: 0.040 nm
Stress, Young modulus: 1.0, 130 GPa
Poisson ratio: 0.28
Strain along, across axis: 0.7692, -0.2154 %
Rotational constant B: 7.578 meV
Free J=1 energy 2B: 15.157 meV
J=3 minus J=1, 10B: 75.78 meV
Cubic V(100)-V(111): -3.667 meV
Cubic V(110)-V(111): -1.752 meV
Cubic J=1 spread below 1e-7 meV: True
J=3 level sizes, rising energy: [3, 3, 1]
J=3 total cubic spread: 1.2185 meV
J=1 weight, cubic cage: 0.999925
J=1 weight, potential x20: 0.9683
v2 at nearest, next Si: 137.87, 54.71 meV
Short-bond v2 at nearest Si: 133.49 meV
Gamma001 from four nearest Si: 0.3677 eV
Gamma001 from six next Si: -0.7535 eV
Gamma001, Gamma111 total: -0.3858, -0.3923 eV
[001] V2 at finite strain: -3.6827 meV
[001] linear-strain splitting: -2.2795 meV
[001] splitting (3/5)V2: -2.2096 meV
[001] splitting, full rotor: -2.2595 meV
[001] full splitting / hc: -18.224 cm^-1
[001] singlet shift from mean: -1.5063 meV
[001] doublet shift from mean: 0.7532 meV
[111] splitting (3/5)V2: -2.2312 meV
[111] splitting, full rotor: -2.2226 meV
P4-only strength: 10.0 meV
P4-only splitting: -0.0806 meV
Orthorhombic strains x,y,z: 0.8, -0.1, -0.4 %
Orthorhombic level gaps: 2.0479, 0.7274 meV
kT at 10 K: 0.862 meV; singlet share of J=1: 0.8731
kT at 300 K: 25.852 meV; singlet share of J=1: 0.3530
Neglected effects, first-order [001] splitting:
  all Si within 1 nm: -2.2728 meV
  decay 0.03, 0.05 nm: -3.7676, -1.3448 meV
  nearest Si 2 % outward: -2.4534 meV
  averaged over zero-point motion: -2.2528 meV
  coupled to centre motion: -1.8369 meV
Centre vibration quantum: 89.85 meV
Zero-point rms per axis: 0.01075 nm
Rotation-translation coupling: 23.244 meV
Barrier to next cage: 0.725 eV
Tunnelling action / hbar: 37.26
Tunnelling energy scale: 1.9e-15 meV
Proton dipole energy scale: 3.1e-07 meV
\end{verbatim}
